# Resonant reflectance of an absorbing multilayer mirror from coupled-wave theory: a numerical check

```python
# Result under test: a semi-infinite periodic mirror at resonance reflects
#   R = kappa^2 / (alpha + sqrt(alpha^2 + kappa^2))^2
# alpha: amplitude absorption (1/nm); intensity decays at 2*alpha.
# kappa: coupling of forward wave A and backward wave B (1/nm).
# delta: detuning (1/nm); a = alpha - i*delta; beta = pi/period.
#   A' = -a A + i kappa B ,  B' = a B - i kappa A ,  r = B/A at the entrance.
# Time factor exp(-i omega t), normal incidence, lengths in nm.
# The origin of the phase of r is the centre of a light (silicon) layer.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import erf


def resonant_R(alpha, kappa):
    return kappa**2 / (alpha + np.sqrt(alpha**2 + kappa**2))**2


def peak_R(alpha, kappa):
    """Closed form for the maximum over detuning with complex coupling."""
    x = np.sqrt(alpha**2 - kappa.imag**2) / abs(kappa)
    return np.exp(-2 * np.arcsinh(x))


def wave_matrix(a, kappa):
    return np.array([[-a, 1j * kappa], [-1j * kappa, a]], dtype=complex)


def decaying_wave(a, kappa):
    """Decay eigenvalue and amplitude ratio B/A, found numerically."""
    values, vectors = np.linalg.eig(wave_matrix(a, kappa))
    i = np.argmin(values.real)
    return values[i], vectors[1, i] / vectors[0, i]


def numeric_peak(alpha, kappa):
    """Maximum of R over detuning, found numerically."""
    def loss(delta):
        return -abs(decaying_wave(alpha - 1j * delta, kappa)[1])**2
    width = abs(kappa)
    found = minimize_scalar(loss, bounds=(-width, width), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, -found.fun


def slab_r(a, kappa, length):
    s = np.sqrt(a * a + kappa * kappa + 0j)
    top = 1j * kappa * np.sinh(s * length)
    return top / (s * np.cosh(s * length) + a * np.sinh(s * length))


# ---- full wave equation in layers: state vector (E, dE/dz) ----
def cell_matrix(layers, k):
    total = np.eye(2, dtype=complex)
    for eps, d in layers:
        q = k * np.sqrt(eps + 0j)
        c, s = np.cos(q * d), np.sin(q * d)
        total = np.array([[c, s / q], [-q * s, c]]) @ total
    return total


def entrance_R(state, k_in):
    slope = state[1] / state[0]
    return abs((1j * k_in - slope) / (1j * k_in + slope))**2


def bloch_R(layers, k, k_in):
    """Semi-infinite stack: Bloch wave that decays into the mirror."""
    values, vectors = np.linalg.eig(cell_matrix(layers, k))
    return entrance_R(vectors[:, np.argmin(abs(values))], k_in)


def cut_cell(eps_h, eps_l, period, start):
    """Two-layer cell whose first plane lies at fraction 'start'."""
    if start < fraction:
        parts = [(eps_h, fraction - start), (eps_l, 1 - fraction),
                 (eps_h, start)]
    else:
        parts = [(eps_l, 1 - start), (eps_h, fraction),
                 (eps_l, start - fraction)]
    return [(eps, part * period) for eps, part in parts]


# ---- example inputs: rough typical values for Mo/Si near 13.5 nm ----
wavelength = 13.5
n_heavy, n_light = 0.92 + 0.006j, 1.00 + 0.002j
fraction = 0.4
sigma = 0.5
pairs = 40
eps_heavy, eps_light = n_heavy**2, n_light**2
eps_mean = fraction * eps_heavy + (1 - fraction) * eps_light
k0 = 2 * np.pi / wavelength
beta = k0 * np.sqrt(eps_mean.real)
period = np.pi / beta
eps_1 = (eps_light - eps_heavy) * np.sin(np.pi * fraction) / np.pi
alpha = k0**2 * eps_mean.imag / (2 * beta)
kappa_c = k0**2 * eps_1 / (2 * beta)
kappa = kappa_c.real
s_decay = np.sqrt(alpha**2 + kappa**2)
R_main = resonant_R(alpha, kappa)

# Fourier coefficient from its definition, light layer centred at z = 0
half_light = (1 - fraction) * period / 2


def harmonic(z):
    return np.cos(2 * np.pi * z / period)


light_part = quad(harmonic, 0, half_light)[0]
heavy_part = quad(harmonic, half_light, period / 2)[0]
eps_1_quad = 2 * (eps_light * light_part + eps_heavy * heavy_part) / period
assert abs(eps_1_quad - eps_1) < 1e-10

# alpha against the exact decay constant of the unmodulated medium
alpha_medium = (k0 * np.sqrt(eps_mean)).imag
assert abs(alpha / alpha_medium - 1) < 1e-3

# Main formula and slab formula against matrix exponentials
for ratio in (0.05, 0.3, 1.0, 3.0):
    for detuning in (0.0, 0.4):
        a_test = ratio - 1j * detuning
        for length in (1.5, 12.0):
            m = expm(wave_matrix(a_test, 1.0) * length)
            r_num = -m[1, 0] / m[1, 1]
            assert abs(r_num - slab_r(a_test, 1.0, length)) < 1e-8
        if detuning == 0.0:
            assert abs(abs(r_num)**2 - resonant_R(ratio, 1.0)) < 1e-8
        r_inf = 1j / (a_test + np.sqrt(a_test**2 + 1))
        assert abs(decaying_wave(a_test, 1.0)[1] - r_inf) < 1e-10

# Lossless slab approaches total reflection as it is made thicker
m = expm(wave_matrix(0.0, 1.0) * 10.0)
assert abs(abs(m[1, 0] / m[1, 1])**2 - 1) < 1e-7

# Weak and strong absorption limits
x = 1e-3
assert abs(abs(decaying_wave(x, 1.0)[1])**2 - (1 - 2 * x)) < 3 * x**2
x = 50.0
assert abs(abs(decaying_wave(x, 1.0)[1])**2 * 4 * x**2 - 1) < 1e-3

# Energy: absorbed power integrated over depth equals 1 - R
rate, r_res = decaying_wave(alpha, kappa)


def absorbed_density(z):
    amp = np.exp(rate * z)
    return 2 * alpha * (abs(amp)**2 + abs(r_res * amp)**2)


absorbed = quad(absorbed_density, 0, 20 / s_decay)[0]
assert abs(absorbed - (1 - R_main)) < 1e-7
assert abs((s_decay - alpha) / (s_decay + alpha) - abs(r_res)**2) < 1e-10
assert abs(np.exp(-2 * np.arcsinh(alpha / kappa)) - abs(r_res)**2) < 1e-10

# For real coupling the maximum over detuning lies at resonance
delta_real, R_real_peak = numeric_peak(alpha, kappa)
assert abs(delta_real) < 1e-3 * kappa and abs(R_real_peak - R_main) < 1e-6

# Coupled waves against the full wave equation, uniform absorption.
# Modulation and absorption shrink together, so R stays the same.
cuts = np.arange(8) / 8
errors = []
for scale in (1.0, 0.25, 0.0625):
    loss_part = 1j * scale * eps_mean.imag
    e_h = eps_mean.real + scale * (eps_heavy - eps_mean).real + loss_part
    e_l = eps_mean.real + scale * (eps_light - eps_mean).real + loss_part
    errors.append(max(abs(bloch_R(cut_cell(e_h, e_l, period, c), k0, beta)
                          - R_main) for c in cuts))
assert errors[0] < kappa / beta
assert errors[1] < errors[0] / 3 and errors[2] < errors[1] / 3

# Absorption contrast in the coupled-wave equations: second order at
# resonance, larger at the peak. In full layers the change at resonance
# is of first order and depends on the entrance plane.
f = kappa_c.imag / kappa
change = [abs(decaying_wave(alpha, kappa * (1 + 1j * g))[1])**2 - R_main
          for g in (f, f / 2)]
assert 3.5 < change[0] / change[1] < 4.5
R_contrast = peak_R(alpha, kappa_c)
delta_peak, R_numeric = numeric_peak(alpha, kappa_c)
assert abs(R_numeric - R_contrast) < 1e-7
r_peak = decaying_wave(alpha - 1j * delta_peak, kappa_c)[1]
centre_ratio = abs(1 - r_peak)**2 / abs(1 + r_peak)**2
centre_ratio_res = abs(1 - r_res)**2 / abs(1 + r_res)**2
assert abs(centre_ratio_res - 1) < 1e-8 and centre_ratio < 1

# The same peak from the full wave equation at reduced modulation
scale = 0.0625
e_h = eps_mean.real + scale * (eps_heavy - eps_mean.real)
e_l = eps_mean.real + scale * (eps_light - eps_mean.real)
span = scale * kappa / beta
layer_peak = minimize_scalar(
    lambda p: -bloch_R(cut_cell(e_h, e_l, p, 0.0), k0, beta),
    bounds=(period * (1 - span), period * (1 + span)), method="bounded",
    options={"xatol": 1e-8})
assert abs(-layer_peak.fun - R_contrast) < 0.2 * (R_contrast - R_main)

# Graded interfaces: Gaussian smoothing of the layer profile
grading = np.exp(-(2 * np.pi * sigma / period)**2 / 2)
half_heavy = fraction * period / 2


def smooth_heavy(z):
    w = np.sqrt(2) * sigma
    return 0.5 * (erf((z + half_heavy) / w) - erf((z - half_heavy) / w))


coefficient = 2 * quad(lambda z: smooth_heavy(z) * harmonic(z),
                       0, 10)[0] / period
assert abs(coefficient - grading * np.sin(np.pi * fraction) / np.pi) < 1e-7
R_graded = resonant_R(alpha, grading * kappa)
slices = 200
smooth_cell = []
for j in range(slices):
    z = ((j + 0.5) / slices - 0.5) * period
    share = sum(smooth_heavy(z + image * period) for image in (-1, 0, 1))
    eps_real = eps_mean.real + scale * (share - fraction) * (
        eps_heavy - eps_light).real
    smooth_cell.append((eps_real + 1j * scale * eps_mean.imag,
                        period / slices))
R_smooth_layers = bloch_R(smooth_cell, k0, beta)
assert abs(R_smooth_layers - R_graded) < 0.2 * (R_main - R_graded)
R_both = peak_R(alpha, grading * kappa_c)
assert abs(numeric_peak(alpha, grading * kappa_c)[1] - R_both) < 1e-7

# Wavelength 1 % too long, indices and period held fixed
k_off = k0 / 1.01
delta_off = (k_off**2 * eps_mean.real - beta**2) / (2 * beta)
shrink = (k_off / k0)**2
R_off = abs(decaying_wave(alpha * shrink - 1j * delta_off,
                          kappa * shrink)[1])**2
u_h = eps_heavy.real + 1j * eps_mean.imag
u_l = eps_light.real + 1j * eps_mean.imag
R_off_layers = bloch_R(cut_cell(u_h, u_l, period, 0.0), k_off,
                       k_off * np.sqrt(eps_mean.real))
assert abs(R_off_layers - R_off) < kappa / beta

# Finite stack, and entrance from vacuum
R_finite = abs(slab_r(alpha, kappa, pairs * period))**2
vacuum = [bloch_R(cut_cell(eps_heavy, eps_light, period, c), k0, k0)
          for c in cuts]
matched = [bloch_R(cut_cell(eps_heavy, eps_light, period, c), k0, beta)
           for c in cuts]
vacuum_effect = max(abs(v - m) for v, m in zip(vacuum, matched))


def real_stack_R(lam):
    """Sharp bilayers, silicon on top, silicon substrate, vacuum entrance."""
    k = 2 * np.pi / lam
    cell = cut_cell(eps_heavy, eps_light, period, fraction)
    stack = np.linalg.matrix_power(cell_matrix(cell, k), pairs)
    state = np.linalg.solve(stack, np.array([1.0, 1j * k * n_light]))
    return entrance_R(state, k)


stack_peak = minimize_scalar(lambda lam: -real_stack_R(lam),
                             bounds=(0.985 * wavelength, 1.02 * wavelength),
                             method="bounded", options={"xatol": 1e-6})
assert abs(-stack_peak.fun - R_contrast) < kappa / beta

energy = constants.h * constants.c / (wavelength * 1e-9) / constants.e
print("INPUTS (rough typical Mo/Si values)")
print(f"wavelength = {wavelength:.1f} nm")
print(f"photon energy = {energy:.1f} eV")
print(f"index Mo = {n_heavy.real:.2f} + {n_heavy.imag:.3f}i (no unit)")
print(f"index Si = {n_light.real:.2f} + {n_light.imag:.3f}i (no unit)")
print(f"Mo fraction of period = {fraction:.1f} (no unit)")
print(f"interface width sigma = {sigma:.1f} nm")
print(f"number of periods in finite stack = {pairs}")
print("COUPLED-WAVE QUANTITIES")
print(f"mean permittivity, real = {eps_mean.real:.5f} (no unit)")
print(f"mean permittivity, imag = {eps_mean.imag:.6f} (no unit)")
print(f"eps_1, real = {eps_1.real:.5f} (no unit)")
print(f"eps_1, imag = {eps_1.imag:.6f} (no unit)")
print(f"resonant period = {period:.3f} nm")
print(f"beta = {beta:.5f} 1/nm")
print(f"alpha = {alpha:.6f} 1/nm")
print(f"kappa, real part = {kappa:.6f} 1/nm")
print(f"kappa, imaginary part = {kappa_c.imag:.6f} 1/nm")
print(f"alpha/kappa = {alpha / kappa:.4f} (no unit)")
print(f"kappa/beta = {kappa / beta:.4f} (no unit)")
print(f"s = sqrt(alpha^2+kappa^2) = {s_decay:.6f} 1/nm")
print(f"intensity decay length 1/(2s) = {1 / (2 * s_decay):.1f} nm")
print(f"same without modulation, 1/(2alpha) = {1 / (2 * alpha):.1f} nm")
print("REFLECTANCE (fraction of incident power)")
print(f"R, main formula = {R_main:.4f}")
print(f"absorbed, integrated over depth = {absorbed:.4f}")
print(f"weak-absorption estimate 1-2alpha/kappa = {1-2*alpha/kappa:.4f}")
print(f"wrong R if 2alpha is used for alpha = "
      f"{resonant_R(2 * alpha, kappa):.4f}")
print("NEGLECTED EFFECTS")
print(f"full layers, uniform loss: largest R error = {errors[0]:.5f}")
print(f"same, modulation and loss / 4 = {errors[1]:.5f}")
print(f"same, modulation and loss / 16 = {errors[2]:.5f}")
print(f"contrast in coupled waves: R change at resonance = {change[0]:.5f}")
print(f"absorption contrast: peak R = {R_contrast:.4f}")
print(f"its peak detuning = {delta_peak:.5f} 1/nm")
print(f"intensity ratio Mo/Si centres without decay, resonance, real kappa = {centre_ratio_res:.3f}")
print(f"intensity ratio Mo/Si centres without decay, peak = {centre_ratio:.3f}")
print(f"R of finite stack, real kappa = {R_finite:.4f}")
print(f"grading factor on kappa = {grading:.4f} (no unit)")
print(f"R with graded interfaces = {R_graded:.4f}")
print(f"peak R with grading and contrast = {R_both:.4f}")
print(f"R at wavelength 1 % too long, real kappa = {R_off:.4f}")
print(f"vacuum entrance: largest R change on sampled planes = {vacuum_effect:.4f}")
print(f"full layer stack: R at 13.5 nm = {real_stack_R(wavelength):.4f}")
print(f"full layer stack: peak R = {-stack_peak.fun:.4f}")
print(f"full layer stack: peak wavelength = {stack_peak.x:.3f} nm")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical Mo/Si values)
wavelength = 13.5 nm
photon energy = 91.8 eV
index Mo = 0.92 + 0.006i (no unit)
index Si = 1.00 + 0.002i (no unit)
Mo fraction of period = 0.4 (no unit)
interface width sigma = 0.5 nm
number of periods in finite stack = 40
COUPLED-WAVE QUANTITIES
mean permittivity, real = 0.93854 (no unit)
mean permittivity, imag = 0.006816 (no unit)
eps_1, real = 0.04651 (no unit)
eps_1, imag = -0.002131 (no unit)
resonant period = 6.967 nm
beta = 0.45089 1/nm
alpha = 0.001637 1/nm
kappa, real part = 0.011172 1/nm
kappa, imaginary part = -0.000512 1/nm
alpha/kappa = 0.1466 (no unit)
kappa/beta = 0.0248 (no unit)
s = sqrt(alpha^2+kappa^2) = 0.011291 1/nm
intensity decay length 1/(2s) = 44.3 nm
same without modulation, 1/(2alpha) = 305.4 nm
REFLECTANCE (fraction of incident power)
R, main formula = 0.7467
absorbed, integrated over depth = 0.2533
weak-absorption estimate 1-2alpha/kappa = 0.7069
wrong R if 2alpha is used for alpha = 0.5610
NEGLECTED EFFECTS
full layers, uniform loss: largest R error = 0.00659
same, modulation and loss / 4 = 0.00164
same, modulation and loss / 16 = 0.00041
contrast in coupled waves: R change at resonance = 0.00045
absorption contrast: peak R = 0.7579
its peak detuning = -0.00349 1/nm
intensity ratio Mo/Si centres without decay, resonance, real kappa = 1.000
intensity ratio Mo/Si centres without decay, peak = 0.524
R of finite stack, real kappa = 0.7419
grading factor on kappa = 0.9033 (no unit)
R with graded interfaces = 0.7239
peak R with grading and contrast = 0.7337
R at wavelength 1 % too long, real kappa = 0.7272
vacuum entrance: largest R change on sampled planes = 0.0067
full layer stack: R at 13.5 nm = 0.7355
full layer stack: peak R = 0.7455
full layer stack: peak wavelength = 13.598 nm
done: every assertion held
```
